# Direct-Flight Transmission of a Round Tube in Free Molecular Flow: a numerical check

```python
# Result under test: molecules enter a round tube (radius R, length L) with a
# Maxwellian flux. The share that crosses without touching the wall is
#   F = 1 + L^2/(2R^2) - L sqrt(L^2+4R^2)/(2R^2) = (sqrt(1+a^2)-a)^2, a = L/(2R).
# Lengths in the tests are in units of R. s = sticking probability per wall hit,
# T(s) = total transmission with diffuse re-emission of molecules that do not stick.
import numpy as np
from scipy.integrate import quad
from scipy import constants as const


def direct_original(length):
    return 1 + length**2 / 2 - length * np.sqrt(length**2 + 4) / 2


def direct(length):
    a = length / 2
    return 1 / (np.sqrt(1 + a * a) + a)**2


def wall_to_disc(x):
    """Chance that a wall element emits directly through a disc at distance x."""
    return direct(x) / (2 * np.sqrt(1 + x * x / 4))


# Quadrature rule on the unit disc
nodes, weights = np.polynomial.legendre.leggauss(60)
radii, radial_weights = (nodes + 1) / 2, weights / 2
angles = 2 * np.pi * np.arange(256) / 256
disc_r, disc_phi = np.meshgrid(radii, angles, indexing="ij")
disc_area = (radial_weights * radii)[:, None] * 2 * np.pi / 256


def point_fraction(length, offset):
    """Cosine-law fraction exchanged between one point and the opposite disc."""
    rho2 = disc_r**2 + offset**2 - 2 * disc_r * offset * np.cos(disc_phi)
    return np.sum(disc_area * length**2 / (np.pi * (length**2 + rho2)**2))


def disc_fraction(length):
    values = np.array([point_fraction(length, q) for q in radii])
    return np.sum(radial_weights * 2 * radii * values)


def wall_fraction(x):
    """Same, from a wall element with inward normal to a disc at distance x."""
    u, v = disc_r * np.cos(disc_phi), disc_r * np.sin(disc_phi)
    s2 = (1 - u)**2 + v**2 + x**2
    return np.sum(disc_area * (1 - u) * x / (np.pi * s2**2))


def lens(rho):
    return 2 * np.arccos(rho / 2) - rho / 2 * np.sqrt(4 - rho**2)


def lens_by_chords(rho):
    top = np.sqrt(1 - rho**2 / 4)
    return 2 * quad(lambda y: 2 * np.sqrt(1 - y * y) - rho, 0, top,
                    epsabs=1e-12, epsrel=1e-12)[0]


# Closed form against the double disc integral
ratios = [0.5, 1.0, 2.0, 5.0, 20.0]
integrals = [disc_fraction(b) for b in ratios]
for b, value in zip(ratios, integrals):
    assert abs(direct_original(b) / value - 1) < 1e-8
    assert abs(direct(b) / value - 1) < 1e-8
    centre = 1 / (1 + b * b)
    rim = 0.5 * (1 - b / np.sqrt(b * b + 4))
    assert abs(point_fraction(b, 0.0) / centre - 1) < 1e-8
    assert abs(point_fraction(b, 1.0) / rim - 1) < 1e-8
    assert abs(wall_fraction(b) / wall_to_disc(b) - 1) < 1e-8

# Overlap area, its slope, and the angular integral
for rho in (0.3, 1.0, 1.7):
    assert abs(lens_by_chords(rho) - lens(rho)) < 1e-8
    slope = (lens_by_chords(rho + 1e-3) - lens_by_chords(rho - 1e-3)) / 2e-3
    assert abs(slope + np.sqrt(4 - rho**2)) < 1e-5
for b in (0.5, 3.0):
    numeric = quad(lambda t: 1 / (b * b + 4 * np.sin(t)**2), 0, np.pi / 2)[0]
    assert abs(numeric - np.pi / (2 * b * np.sqrt(b * b + 4))) < 1e-8

# Short and long limits, checked against integrals
short = 0.02
short_value = quad(lambda r: lens(r) * 2 * r * short**2 /
                   (np.pi * (short**2 + r * r)**2), 0, 2,
                   points=[short, 0.2], limit=200)[0]
assert abs(short_value - (1 - short)) < short**2
assert abs(short_value - direct(short)) < 1e-7
assert abs(integrals[-1] * 400 - (1 - 2 / 400)) < 1e-4
long_ratio = 1.0e4
assert abs(direct_original(long_ratio) / direct(long_ratio) - 1) > 0.1

# Cosine law from a plain Maxwellian weighted by its normal velocity
rng = np.random.default_rng(12345)
velocity = rng.standard_normal((400000, 3))
flux_weight = np.abs(velocity[:, 2])
cosine = flux_weight / np.linalg.norm(velocity, axis=1)
share_30deg = flux_weight[cosine > np.cos(np.pi / 6)].sum() / flux_weight.sum()
assert abs(share_30deg - np.sin(np.pi / 6)**2) < 0.005


def trace(length, number):
    """Follow molecules through a cylinder with diffuse, non-sticking walls."""
    x = np.sqrt(rng.random(number))
    y, z, path = np.zeros(number), np.zeros(number), np.zeros(number)
    vx, vy = rng.standard_normal(number), rng.standard_normal(number)
    vz = rng.rayleigh(size=number)
    passed, all_hits, all_paths, passed_paths = [], [], [], []
    hits = 0
    while x.size:
        speed = np.sqrt(vx**2 + vy**2 + vz**2)
        a, b = vx**2 + vy**2, x * vx + y * vy
        gap = np.maximum(1 - x * x - y * y, 0)
        time = (-b + np.sqrt(b * b + a * gap)) / a
        z_new = z + vz * time
        far = z_new >= length
        out = far | (z_new <= 0)
        time[out] = (np.where(far, length - z, -z)[out]) / vz[out]
        path = path + speed * time
        passed.append(np.count_nonzero(far))
        all_hits.append(np.full(np.count_nonzero(out), hits))
        all_paths.append(path[out])
        passed_paths.append(path[far])
        keep = ~out
        x, y = (x + vx * time)[keep], (y + vy * time)[keep]
        norm = np.hypot(x, y)
        x, y, z, path = x / norm, y / norm, z_new[keep], path[keep]
        inward = rng.rayleigh(size=x.size)
        around = rng.standard_normal(x.size)
        vx, vy = -x * inward - y * around, -y * inward + x * around
        vz = rng.standard_normal(x.size)
        hits += 1
    return (np.array(passed), np.concatenate(all_hits),
            np.concatenate(all_paths), np.concatenate(passed_paths))


def transmission(length, sticking, cells=1600):
    """Solve the wall balance, using exact exchange fractions for each cell."""
    edges = np.linspace(0, length, cells + 1)
    middle = (edges[1:] + edges[:-1]) / 2
    seen = wall_to_disc(np.abs(middle[:, None] - edges[None, :]))
    kernel = np.abs(np.diff(seen, axis=1))
    np.fill_diagonal(kernel, 1 - 2 * wall_to_disc(length / cells / 2))
    matrix = np.eye(cells) - (1 - sticking) * kernel
    escape = np.linalg.solve(matrix, wall_to_disc(length - middle))
    first_hit = direct(edges[:-1]) - direct(edges[1:])
    return direct(length) + (1 - sticking) * first_hit @ escape


# Ray tracing against the closed form and against the wall balance
number = 400000
traced = {}
for b in (2.0, 20.0):
    passed, hits, paths, passed_paths = trace(b, number)
    traced[b] = (passed, passed_paths)
    for sample, expected in ((hits, b), (paths, 2 * b)):
        error = sample.std() / np.sqrt(number)
        assert abs(sample.mean() - expected) < 4.5 * error
    assert abs(passed[0] / number - direct(b)) < 4.5 * np.sqrt(direct(b) / number)
    for s in (0.0, 0.01, 0.1):
        sampled = np.sum(passed * (1 - s)**np.arange(passed.size)) / number
        solved = transmission(b, s)
        assert abs(sampled - solved) < 4.5 * np.sqrt(solved / number)
        assert abs(transmission(b, s, 800) / solved - 1) < 5e-4

print("L/R | F closed form | F disc integral | R^2/L^2 (no unit)")
for b, value in zip(ratios, integrals):
    print(f"{b:5.1f} | {direct(b):.7f} | {value:.7f} | {1 / b**2:.7f}")
print(f"F at L/R = {short}: {direct(short):.6f}; 1 - L/R = {1 - short:.6f}")
print(f"L/R = {long_ratio:.0f}: squared form {direct(long_ratio):.4e}, "
      f"original form in double precision {direct_original(long_ratio):.4e}")
print(f"Flux share within 30 degrees, sampled: {share_30deg:.4f}")
for b in (2.0, 20.0):
    print(f"Ray tracing, L/R = {b:.0f}: direct share {traced[b][0][0] / number:.5f}"
          f" +- {np.sqrt(direct(b) / number):.5f}, "
          f"total {traced[b][0].sum() / number:.4f}")

# Worked example: rough typical values for alumina deposition in a narrow hole
radius_nm, depth_nm = 50.0, 1000.0
temperature, precursor_torr, total_torr = 473.0, 0.1, 1.0
mass_precursor_u, mass_nitrogen_u = 72.09, 28.01
size_precursor_nm, size_nitrogen_nm = 0.60, 0.37
film_nm = 10.0
ratio = depth_nm / radius_nm
thermal = const.k * temperature
mass = mass_precursor_u * const.atomic_mass
mouth_flux = (precursor_torr * const.torr /
              np.sqrt(2 * np.pi * mass * thermal)) * 1e-18
mouth_rate = mouth_flux * np.pi * radius_nm**2
F = direct(ratio)
print(f"Hole radius {radius_nm:.0f} nm, depth {depth_nm:.0f} nm, L/R = {ratio:.0f}")
print(f"Temperature {temperature:.0f} K, precursor {precursor_torr} Torr, "
      f"total {total_torr} Torr")
print(f"Masses: precursor {mass_precursor_u} u, nitrogen {mass_nitrogen_u} u")
print(f"Rough diameters: precursor {size_precursor_nm:.2f} nm, "
      f"nitrogen {size_nitrogen_nm:.2f} nm")
print(f"a = L/(2R) = {ratio / 2:.1f}; sqrt(1+a^2) = {np.sqrt(1 + ratio**2 / 4):.6f}")
print(f"Direct-flight transmission F = {F:.6f} = {100 * F:.4f} %")
print(f"Centre fraction {1 / (1 + ratio**2):.6f}, "
      f"rim fraction {0.5 * (1 - ratio / np.sqrt(ratio**2 + 4)):.6f}")
print(f"Flux at mouth {mouth_flux:.3e} molecules/(nm^2 s)")
print(f"Molecules entering mouth {mouth_rate:.3e} per s")
print(f"Mean direct flux at bottom {F * mouth_flux:.1f} molecules/(nm^2 s)")
print(f"Direct arrivals at bottom {F * mouth_rate:.3e} per s")
for s in (0.0, 0.01, 0.1, 1.0):
    total = transmission(ratio, s)
    print(f"Sticking s = {s:.2f}: T = {total:.5f}, direct share of T "
          f"= {100 * F / total:.1f} %")

# Sizes of neglected effects
density = total_torr * const.torr / thermal
mean_size = (size_precursor_nm + size_nitrogen_nm) / 2 * 1e-9
free_path_nm = 1e9 / (density * np.pi * mean_size**2 *
                      np.sqrt(1 + mass_precursor_u / mass_nitrogen_u))
longest_nm = np.hypot(depth_nm, 2 * radius_nm)
passed, passed_paths = traced[20.0]
assert ratio == 20.0
mean_hits = np.sum(passed * np.arange(passed.size)) / passed.sum()
print(f"Mean free path of precursor in nitrogen {free_path_nm:.0f} nm")
print(f"Knudsen number (mean free path / diameter) {free_path_nm / 2 / radius_nm:.0f}")
print(f"Longest direct flight {longest_nm:.1f} nm; collision chance on it "
      f"{100 * (1 - np.exp(-longest_nm / free_path_nm)):.1f} %")
print(f"Transmitted molecules at s = 0: mean wall hits {mean_hits:.0f}, "
      f"mean path {passed_paths.mean() * radius_nm:.0f} nm")
F_size = direct(depth_nm / (radius_nm - size_precursor_nm / 2))
F_film = direct(depth_nm / (radius_nm - film_nm))
print(f"F with radius cut by half a molecular diameter {F_size:.6f} "
      f"({100 * (F_size / F - 1):.1f} %)")
print(f"F with {film_nm:.0f} nm wall film, same depth {F_film:.6f} "
      f"({100 * (F_film / F - 1):.1f} %)")
print("verified")
```

It prints:

```
L/R | F closed form | F disc integral | R^2/L^2 (no unit)
  0.5 | 0.6096118 | 0.6096118 | 4.0000000
  1.0 | 0.3819660 | 0.3819660 | 1.0000000
  2.0 | 0.1715729 | 0.1715729 | 0.2500000
  5.0 | 0.0370880 | 0.0370880 | 0.0400000
 20.0 | 0.0024876 | 0.0024876 | 0.0025000
F at L/R = 0.02: 0.980199; 1 - L/R = 0.980000
L/R = 10000: squared form 1.0000e-08, original form in double precision 7.4506e-09
Flux share within 30 degrees, sampled: 0.2512
Ray tracing, L/R = 2: direct share 0.17214 +- 0.00065, total 0.5134
Ray tracing, L/R = 20: direct share 0.00258 +- 0.00008, total 0.1096
Hole radius 50 nm, depth 1000 nm, L/R = 20
Temperature 473 K, precursor 0.1 Torr, total 1.0 Torr
Masses: precursor 72.09 u, nitrogen 28.01 u
Rough diameters: precursor 0.60 nm, nitrogen 0.37 nm
a = L/(2R) = 10.0; sqrt(1+a^2) = 10.049876
Direct-flight transmission F = 0.002488 = 0.2488 %
Centre fraction 0.002494, rim fraction 0.002481
Flux at mouth 1.902e+05 molecules/(nm^2 s)
Molecules entering mouth 1.494e+09 per s
Mean direct flux at bottom 473.2 molecules/(nm^2 s)
Direct arrivals at bottom 3.717e+06 per s
Sticking s = 0.00: T = 0.10932, direct share of T = 2.3 %
Sticking s = 0.01: T = 0.06120, direct share of T = 4.1 %
Sticking s = 0.10: T = 0.00689, direct share of T = 36.1 %
Sticking s = 1.00: T = 0.00249, direct share of T = 100.0 %
Mean free path of precursor in nitrogen 35063 nm
Knudsen number (mean free path / diameter) 351
Longest direct flight 1005.0 nm; collision chance on it 2.8 %
Transmitted molecules at s = 0: mean wall hits 67, mean path 6816 nm
F with radius cut by half a molecular diameter 0.002458 (-1.2 %)
F with 10 nm wall film, same depth 0.001595 (-35.9 %)
verified
```
